# Self-interaction of one electron shared among distant identical lobes

## Scaling fixes the powers

One electron is divided equally among $M$ identical regions of space, called lobes. Each lobe has size $a$ and carries the charge $-e/M$. Let

$$C=\frac{e^2}{4\pi\varepsilon_0}, \tag{1}$$

which has the dimension energy times length. The electrostatic energy of one lobe with itself is quadratic in its charge, hence proportional to $(1/M)^2C/a$. There are $M$ lobes, so the total goes as $M\cdot M^{-2}=M^{-1}$.

The local exchange energy follows a different power. Exchange in a uniform electron gas is linear in $C$, and the plane-wave orbitals are fixed by the number density $n$ alone, so neither $\hbar$ nor the mass can enter. The combination of $C$ and $n$ with the dimension energy per volume is $Cn^{4/3}$. Dividing the density by $M$ and adding $M$ lobes gives $M\cdot M^{-4/3}=M^{-1/3}$.

The two energies should cancel for one electron. Since they scale differently, they cannot cancel for every $M$. A functional that also uses the density gradient contains the dimensionless ratio $|\nabla n|/n^{4/3}$, which changes with $M$, so its exchange need not follow a pure power.

## The state and its exact energy

Let $\phi_i$ be normalized orbitals of identical shape centred at $\mathbf R_i$, far enough apart that their overlaps vanish. The spin-polarized electron occupies

$$\psi=\frac1{\sqrt M}\sum_{i=1}^M\phi_i,\qquad n(\mathbf r)=\frac1M\sum_{i=1}^M n_0(\mathbf r-\mathbf R_i), \tag{2}$$

where $n_0=|\phi|^2$ integrates to one. The products $\phi_i^*\phi_j$ with $i\ne j$ have dropped out of the density.

Let $h$ be the kinetic energy plus the external potential, and let all sites be equivalent. Matrix elements of $h$ between different lobes vanish with the overlap, so

$$\langle\psi|h|\psi\rangle=\frac1M\sum_{i,j}h_{ij}=\frac1M\sum_i h_{ii}=h_{11}. \tag{3}$$

The shared electron and the electron localized on one site therefore have the same one-body energy. One electron has no other electron to repel, so this is its whole energy. In density-functional language the Hartree energy

$$U=\frac C2\iint\frac{n(\mathbf r)n(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r' \tag{4}$$

must be cancelled by the exact exchange energy, $E_x^{\rm exact}=-U$. With an approximate exchange energy $-X(M)$, what remains is the net self-interaction error

$$\Delta(M)=U(M)-X(M). \tag{5}$$

By (3), $\Delta(M)-\Delta(1)$ is the whole energy difference between the shared and localized states at these densities. Its exact value is zero. Correlation is left out, and the gradient functionals considered are PBE and B88.

## Hartree energy and the meaning of distant

Insert (2) into (4). The $M$ diagonal terms each give $U_0/M^2$, where $U_0$ is the Hartree energy of $n_0$. For spherical, non-overlapping lobes, a pair $i<j$ interacts as two point charges. It occurs twice in the double sum, which cancels the factor $1/2$:

$$U(M)=\frac{U_0}{M}+\frac{C}{M^2}\sum_{i<j}\frac1{R_{ij}}. \tag{6}$$

There are $M(M-1)/2$ pairs, each at least $R_{\min}$ apart. The second term is therefore at most $C(M-1)/(2MR_{\min})$. It is negligible beside $U_0/M$ if

$$R_{\min}\gg\frac{(M-1)C}{2U_0}. \tag{7}$$

This condition suffices, and it grows with $M$: adding lobes at a fixed spacing is not the limit treated here. For fixed $M$ and infinite separations, $U(M)=U_0/M$.

## Local exchange, with its prefactor

In a fully polarized uniform gas the orbitals with $k<k_F$ are filled, so $n=k_F^3/(6\pi^2)$. The one-particle density matrix at separation $u$ is

$$\rho_1(u)=\int_{k<k_F}\frac{d^3k}{(2\pi)^3}e^{i\mathbf k\cdot\mathbf u}=3n\,\frac{j_1(k_Fu)}{k_Fu}, \tag{8}$$

with $j_1$ a spherical Bessel function. The exchange energy per volume is $-(C/2)\int\rho_1^2u^{-1}d^3u$. With $t=k_Fu$ this becomes

$$e_x=-\frac C2\,\frac{36\pi n^2}{k_F^2}\int_0^\infty\frac{j_1(t)^2}{t}\,dt. \tag{9}$$

The relations $j_0'=-j_1$ and $j_1'=j_0-2j_1/t$ give $(j_0^2+j_1^2)'=-4j_1^2/t$. Since $j_0^2+j_1^2$ falls from 1 at $t=0$ to 0 at infinity, the integral is $1/4$. Replacing one factor $n$ by $k_F^3/(6\pi^2)$ then gives

$$e_x=-\frac{9\pi Cn^2}{2k_F^2}=-\frac{3}{4\pi}Ck_Fn=-ACn^{4/3},\qquad A=\frac34\left(\frac6\pi\right)^{1/3}. \tag{10}$$

The local spin-density approximation (LSDA) applies (10) at each point. For the density (2),

$$X(M)=AC\,M\int\left(\frac{n_0}{M}\right)^{4/3}d^3r=X_0M^{-1/3},\qquad X_0=AC\int n_0^{4/3}d^3r. \tag{11}$$

This power law is exact for LSDA with non-overlapping lobes.

## What gradients change

For an unpolarized density $N$, the reduced gradient is $s=|\nabla N|/[2(3\pi^2)^{1/3}N^{4/3}]$. Exchange acts only between equal spins, so a polarized density obeys $E_x[n,0]=\tfrac12E_x[2n]$, where the right side is the unpolarized functional. Setting $N=2n$ gives

$$s=\frac{|\nabla n|}{2(6\pi^2)^{1/3}n^{4/3}}. \tag{12}$$

When $n=n_0/M$, the numerator carries $M^{-1}$ and the denominator $M^{-4/3}$. Thus $s=M^{1/3}s_0$, where $s_0$ belongs to the undivided lobe. If the local integrand is multiplied by an enhancement factor $F(s)$,

$$X(M)=M^{-1/3}AC\int n_0^{4/3}F(M^{1/3}s_0)\,d^3r. \tag{13}$$

In PBE,

$$F=1+\kappa-\frac{\kappa}{1+\mu s^2/\kappa},\qquad \kappa=0.804,\quad \mu\simeq0.2195. \tag{14}$$

This factor lies between 1 and $1+\kappa$. PBE exchange therefore lies between $X_0M^{-1/3}$ and $1.804X_0M^{-1/3}$. Wherever $\nabla n_0\ne0$, $F$ tends to $1+\kappa$ as $M$ grows. For a lobe whose gradient vanishes at most at isolated points, the ratio to LSDA tends to 1.804. The power $M^{-1/3}$ is then asymptotic, with a prefactor larger than that at $M=1$.

B88 behaves differently because its enhancement is unbounded. With $x=|\nabla n|/n^{4/3}$ and $\beta=0.0042$,

$$X=C\int n^{4/3}\left[A+\frac{\beta x^2}{1+6\beta x\,\operatorname{arsinh}x}\right]d^3r. \tag{15}$$

For large $x$ the 1 in the denominator is negligible and $\operatorname{arsinh}x\simeq\ln 2x$. The gradient term becomes $n^{4/3}x/(6\ln2x)=|\nabla n|/(6\ln2x)$. Summed over the lobes, $M\cdot|\nabla n_0|/M$ leaves no power of $M$. With $x=M^{1/3}x_0$, and with the small regions where $x$ is not large left out of the middle integral,

$$X(M)\simeq C\int\frac{|\nabla n_0|}{2\ln M+6\ln 2x_0}\,d^3r\;\longrightarrow\;\frac{C}{2\ln M}\int|\nabla n_0|\,d^3r. \tag{16}$$

The LSDA part, which falls as $M^{-1/3}$, is negligible in this limit. Thus the name "semilocal" does not by itself imply the power $-1/3$.

## Sign, minimum and preference for spreading

For LSDA, (6) at infinite separation and (11) give

$$\Delta(M)=\frac{U_0}{M}-\frac{X_0}{M^{1/3}}. \tag{17}$$

Multiplication by $M$ shows that $\Delta<0$ when $X_0M^{2/3}>U_0$, that is, for $M>M_0=(U_0/X_0)^{3/2}$. Treating $M$ as continuous,

$$\frac{d\Delta}{dM}=-\frac{U_0}{M^2}+\frac{X_0}{3M^{4/3}}=0\quad\Longrightarrow\quad M_*=\left(\frac{3U_0}{X_0}\right)^{3/2}. \tag{18}$$

The derivative is negative below $M_*$ and positive above it, so this is a minimum. Since $U_0=X_0M_*^{2/3}/3$, its depth is

$$\Delta(M_*)=\frac{X_0}{3M_*^{1/3}}-\frac{X_0}{M_*^{1/3}}=-\frac23X_0M_*^{-1/3}. \tag{19}$$

Beyond $M_*$ the error returns to zero from below. Further spreading then costs energy, but the shared state may still lie below the localized one. To decide this, put $y=M^{-1/3}$, so that $0<y<1$ for $M>1$:

$$\Delta(M)-\Delta(1)=U_0(y^3-1)+X_0(1-y)=(1-y)\left[X_0-U_0(1+y+y^2)\right]. \tag{20}$$

If $X_0\le U_0$, the bracket is negative for every $M>1$, and every equal sharing lies below localization. If $U_0<X_0<3U_0$, the bracket is negative only while $1+y+y^2>X_0/U_0$, so any preference ends at a finite $M$. For whole numbers of lobes, $1+y+y^2$ is largest at $M=2$, where it is about 2.424. If $X_0/U_0$ exceeds this value, no equal sharing is favoured.

For a gradient functional, too, every equal sharing lies below localization if $F$ does not decrease with $s$ and $X(1)\le U_0$. Equation (13) then gives $X(M)\ge M^{-1/3}X(1)$, and (20) with $X_0$ replaced by $X(1)$ is an upper bound on the energy difference. PBE has such an $F$ by (14). For B88, the reciprocal of the gradient fraction in (15) is $1/(\beta x^2)+6\operatorname{arsinh}(x)/x$. Both terms decrease with $x$, the second because $\operatorname{arsinh}$ is concave and vanishes at zero. The fraction therefore increases.

This bound has a further consequence. Suppose such a functional is perfect for one lobe, $X(1)=U_0$. For two lobes it still gives

$$\Delta(2)\le U_0\left(\tfrac12-2^{-1/3}\right)\simeq-0.294\,U_0. \tag{21}$$

For functionals of this kind, a correct exchange energy for the compact density does not cure the error for the divided one.

## An exponential lobe

Take the model density $n_0=e^{-2r/a}/(\pi a^3)$ with $a=100$ pm. For the Hartree energy, count each pair of spherical shells once, with the inner charge acting on the outer shell. The fraction of charge inside radius $r=aq$ is

$$Q(q)=\int_0^q4p^2e^{-2p}dp=1-e^{-2q}(1+2q+2q^2). \tag{22}$$

Therefore

$$U_0=\frac Ca\int_0^\infty4qe^{-2q}Q(q)\,dq=\frac Ca\left[1-\left(\frac14+\frac14+\frac3{16}\right)\right]=\frac{5C}{16a}. \tag{23}$$

The three subtracted numbers are the integrals of $4qe^{-4q}$, $8q^2e^{-4q}$ and $8q^3e^{-4q}$. For exchange,

$$\int n_0^{4/3}d^3r=\frac{4\pi}{(\pi a^3)^{4/3}}\,2\left(\frac{3a}{8}\right)^3=\frac{27}{64\pi^{1/3}a},\qquad X_0=\frac{81}{256}\left(\frac6{\pi^2}\right)^{1/3}\frac Ca. \tag{24}$$

With $C/a=14.3996$ eV, these are $U_0=4.4999$ eV ($7.210\times10^{-19}$ J) and $X_0=3.8596$ eV ($6.184\times10^{-19}$ J). The PBE and B88 integrals were evaluated by Gauss–Legendre quadrature over the radius. All energies in the table are in eV.

| $M$ | $U$ | $X$, LSDA | $\Delta$, LSDA | $\Delta$, PBE | $\Delta$, B88 |
|---:|---:|---:|---:|---:|---:|
| 1 | 4.4999 | 3.8596 | 0.6402 | 0.0945 | 0.0395 |
| 2 | 2.2499 | 3.0634 | −0.8135 | −1.4075 | −1.4770 |
| 7 | 0.6428 | 2.0177 | −1.3748 | −2.0143 | −2.1369 |
| 8 | 0.5625 | 1.9298 | −1.3673 | −2.0076 | −2.1384 |
| 64 | 0.0703 | 0.9649 | −0.8946 | −1.4410 | −1.7557 |
| 1000 | 0.0045 | 0.3860 | −0.3815 | −0.6702 | −1.2350 |

For LSDA, $U_0/X_0=1.1659$. The sign changes at $M_0=1.1659^{3/2}=1.259$, so two lobes already give a negative error. The continuous minimum is at $M_*=3^{3/2}M_0=6.54$, with depth $-1.376$ eV. Among the integers from 1 to 60, the lowest value occurs at 7 for LSDA and PBE and at 8 for B88. These numbers contain exchange only. LSDA and PBE correlation do not vanish for one electron: adding them (PW92 for LSDA) changes $\Delta(1)$ to about $0.19$ and $-0.05$ eV and $\Delta(2)$ to about $-1.21$ and $-1.50$ eV, and moves the lowest value to $M=6$ for both. The preference for sharing remains.

Measured by $|\Delta(M)|$, PBE and B88 exchange are much better than LSDA for the undivided lobe, but worse for every divided case in the table. The preference for sharing, $\Delta(M)-\Delta(1)$, differs far less among them when the lobes are few: it is $-1.45$, $-1.50$ and $-1.52$ eV for LSDA, PBE and B88 at $M=2$. At $M=1000$ the three differ clearly by this measure too, and the PBE value, $-0.76$ eV, is smaller in size than the LSDA value, $-1.02$ eV. The larger $|\Delta(M)|$ of PBE and B88 has a simple origin. Their gradient terms raise $X(1)$ almost to $U_0$, then raise exchange by a larger factor as the density is diluted. The ratio of PBE to LSDA exchange is 1.141 at $M=1$, 1.332 at $M=8$ and 1.748 at $M=1000$, approaching the limit 1.804.

The logarithmic limit of B88 is reached slowly. Here $|\nabla n_0|=2n_0/a$, whose integral is $2/a$, so the last form in (16) is $C/(a\ln M)$. At $M=1000$ it gives $14.40/6.91=2.08$ eV, whereas the full exchange magnitude is 1.24 eV. The terms dropped in the limit are still large. The LSDA part contributes 0.386 eV, so the gradient part is only $1.240-0.386=0.854$ eV. Most of its reduction from 2.08 eV comes from the term with $x_0=2\pi^{1/3}e^{2r/(3a)}$ in (16). Relative to $\ln M$ it adds $3\ln2x_0=5.30+2r/a$, which is comparable with $\ln1000=6.91$. Inserting the mean value $2\langle r\rangle/a=3$ gives roughly $14.40/(6.91+5.30+3)\approx0.95$ eV, and the 1 in the denominator of (15) lowers the gradient part further.

Finite separation can be judged with eight lobes at the corners of a cube of edge 100 nm. The pair sum in (6) adds 0.0051 eV, below its bound of 0.0063 eV and small beside $U_0/8=0.562$ eV. The separation required by (7) is here much larger than $7\times8a/5=1.12$ nm.

## Unequal sharing between two lobes

Equal division could be favoured and yet be separated from localization by a barrier. For two distant lobes with fractions $q$ and $1-q$, the LSDA error is

$$f(q)=U_0\left[q^2+(1-q)^2\right]-X_0\left[q^{4/3}+(1-q)^{4/3}\right]. \tag{25}$$

Its derivatives are

$$f'=2U_0(2q-1)-\tfrac43X_0\left[q^{1/3}-(1-q)^{1/3}\right], \tag{26}$$

$$f''=4U_0-\tfrac49X_0\left[q^{-2/3}+(1-q)^{-2/3}\right]. \tag{27}$$

At $q=0$ the slope is $-2U_0+4X_0/3=-9.00+5.15=-3.85$ eV, so moving a little charge away from the full lobe lowers the energy. Between 0 and $1/2$ the bracket in (27) decreases. Hence $f''$ rises, from minus infinity to $4U_0-1.411X_0=12.6$ eV, and changes sign once. The slope first becomes more negative and then rises to zero at $q=1/2$. It is negative throughout the interval: there is no barrier, and equal sharing is the minimum for two lobes with frozen shapes.

## Letting the lobe size relax

The shapes have so far been held fixed. A simple model shows what a change of size does. Let each site have the attractive potential $-\hbar^2/(mar)$, where $m$ is the electron mass. Acting on $e^{-r/a}$, the kinetic operator gives

$$-\frac{\hbar^2}{2m}\left(\frac1{a^2}-\frac2{ar}\right)=-\frac{\hbar^2}{2ma^2}+\frac{\hbar^2}{mar} \tag{28}$$

times the same function. The potential cancels the last term, so $e^{-r/a}$ is the exact orbital with energy $-K$, where $K=\hbar^2/(2ma^2)=3.810$ eV. The tails of the other wells vanish at infinite separation.

Now use the trial orbital $e^{-\zeta r/a}$ in every occupied lobe. Its kinetic energy is $K\zeta^2$. Since $\langle1/r\rangle=\zeta/a$, its potential energy is $-2K\zeta$. The density becomes $\zeta^3n_0(\zeta\mathbf r)$, so the Hartree energy is multiplied by $\zeta$, as is $\int n^{4/3}d^3r$, by $\zeta^4/\zeta^3$. The reduced gradient keeps its values at corresponding points, so gradient exchange scales in the same way. Hence

$$E(\zeta)=K(\zeta^2-2\zeta)+\zeta\Delta(M). \tag{29}$$

Setting $2K(\zeta-1)+\Delta=0$ gives, for $\Delta<2K$,

$$\zeta=1-\frac{\Delta}{2K},\qquad E_{\min}=-K\zeta^2=-K\left(1-\frac{\Delta}{2K}\right)^2. \tag{30}$$

The energy increases with $\Delta$ in this range, so size relaxation preserves the order of the states. A positive error expands the lobe and a negative error contracts it.

For LSDA at $M=1$, $\zeta=1-0.640/7.620=0.916$ and $E_{\min}=-3.197$ eV. At $M=2$ the values are 1.107 and $-4.667$ eV; at $M=8$ they are 1.179 and $-5.300$ eV. Sharing among eight lobes is thus favoured by 2.10 eV after relaxation, against $0.640+1.367=2.01$ eV with frozen lobes. The correct energy is $-K=-3.810$ eV in all three cases. This calculation relaxes the size alone; a fully self-consistent orbital could also change its shape.
